**Six silicon valleys on the (001) surface zone**

Two of silicon's six conduction valleys project onto the centre of the unreconstructed (001) surface zone, and four project onto $(\pm\kappa,0)$ and $(0,\pm\kappa)$ in units of $2\pi/a$, where $a$ is the cubic lattice constant and $\kappa$ the valley position. The program computes the bulk bands with a local empirical pseudopotential and, with about 100 plane waves, finds $\kappa=0.8494$. It asserts that the four side points are inequivalent and that a mesh scan of the zone finds two low-energy pockets at the centre and four elsewhere. It also builds the 1×1 and $a\times a$ cells from their atoms and asserts that their levels equal the folded bulk levels; the largest difference is $4.2\times10^{-13}$ eV. The lowest side-valley level folded to the centre lies 0.131 eV above the band edge in the $a\times a$ cell once the plane-wave basis is converged, and 0.055 eV above it in the $4a\times4a$ cell. The program's low cutoff gives 0.120 eV for the $a\times a$ cell. For 1% in-plane compression with rough typical material constants, centre-only sampling of the 1×1 cell puts the edge of a thick silicon layer 0.159 eV too high. With parabolic valleys, confinement cancels this splitting at a film thickness of 3.09 nm with hard walls, and at 2.20 nm with a 1.5 eV barrier if silicon's masses are kept inside the oxide. The finite-barrier value depends strongly on the mass assumed in the oxide.

## Numerical verification

```python
# Result under test: on the unreconstructed (001) surface of silicon, two of the
# six conduction valleys project onto the surface zone centre and four onto
# (+-kappa,0), (0,+-kappa), so a 1x1 interface cell sampled at its zone centre
# misses four. Larger cells such as a x a fold flanks of the four onto the centre.
# Symbols: wavevectors in units of 2 pi/a, lengths of cells in units of a,
# energies in eV, kappa = valley position, m_l and m_t = valley masses / m0,
# bulk bands from a local empirical pseudopotential in plane waves.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

a_nm = 0.543
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
form_ry = {3: -0.2241, 8: 0.0520, 11: 0.0724}
h2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/2m0, eV nm^2
unit = 2 * np.pi / a_nm                          # 1/nm
kinetic = h2m * unit**2                          # eV
cutoff = 21.037                                  # on |k+G|^2

# ---- primitive-cell bands, potential stored in a lookup table
bulk_G = np.array([g for g in itertools.product(range(-7, 8), repeat=3)
                   if len({x % 2 for x in g}) == 1])
codes = bulk_G @ np.array([841, 29, 1])
centre = 14 * (841 + 29 + 1)
table = np.zeros(29**3)
for g in itertools.product(range(-3, 4), repeat=3):
    size = sum(x * x for x in g)
    if size in form_ry:
        table[np.dot(g, [841, 29, 1]) + centre] = (
            form_ry[size] * rydberg * np.cos(np.pi * sum(g) / 4))


def bulk_levels(k, basis_centre=None):
    k = np.asarray(k, float)
    ref = k if basis_centre is None else np.asarray(basis_centre, float)
    keep = np.sum((bulk_G + ref)**2, axis=1) <= cutoff
    c = codes[keep]
    H = table[c[:, None] - c[None, :] + centre]
    H[np.diag_indices(len(c))] += kinetic * np.sum((bulk_G[keep] + k)**2, axis=1)
    return np.linalg.eigvalsh(H)


def conduction(k, basis_centre=None):
    return bulk_levels(k, basis_centre)[4]


# ---- bands of small cells such as 1x1 and a x a, built from their atoms
def cell_levels(cell, k):
    inverse = np.linalg.inv(cell)
    recip = inverse.T
    sites = set()
    for n in itertools.product(range(-3, 4), repeat=3):
        if sum(n) % 2 == 0:
            for s in (-0.125, 0.125):
                frac = ((np.array(n) / 2 + s) @ inverse + 1e-9) % 1
                sites.add(tuple(np.round(frac, 6)))
    frac = np.array(sorted(sites))
    assert len(frac) == round(8 * abs(np.linalg.det(cell)))
    ints = np.array(list(itertools.product(range(-7, 8), repeat=3)))
    G = ints @ recip
    keep = np.sum((G + k)**2, axis=1) <= cutoff
    G, ints = G[keep], ints[keep]
    d2 = np.sum((G[:, None] - G[None])**2, axis=2)
    dn = ints[:, None] - ints[None]
    structure = sum(np.cos(2 * np.pi * (dn @ r)) for r in frac) / len(frac)
    form = np.interp(d2, [0, 3, 8, 11], [0, form_ry[3], form_ry[8], form_ry[11]])
    form[d2 > 11.01] = 0
    H = form * rydberg * structure
    H[np.diag_indices(len(G))] += kinetic * np.sum((G + k)**2, axis=1)
    return np.linalg.eigvalsh(H), len(frac)


# ---- surface reciprocal lattice equals the projected bulk reciprocal lattice
surface_cell = np.array([[0.5, 0.5], [0.5, -0.5]])
surface_recip = np.linalg.inv(surface_cell).T
projected = {tuple(g[:2]) for g in bulk_G}
for p in projected:
    n = surface_cell @ np.array(p)
    assert np.allclose(n, np.round(n))
for b in surface_recip:
    assert tuple(int(round(x)) for x in b) in projected

# ---- valley position, gap and masses
start = (0.85, 0, 0)
kappa = minimize_scalar(lambda x: conduction((x, 0, 0), start),
                        bounds=(0.7, 0.98), method="bounded",
                        options={"xatol": 1e-7}).x
assert 0.8 < kappa < 0.9
edge = conduction((kappa, 0, 0))
gap = edge - bulk_levels((0, 0, 0))[3]
assert 0.7 < gap < 1.4
step = 0.02


def mass(direction):
    d = step * np.array(direction)
    v = np.array([kappa, 0, 0])
    curve = (conduction(v + d, start) + conduction(v - d, start)
             - 2 * conduction(v, start)) / step**2
    return 2 * kinetic / curve


m_l, m_t = mass((1, 0, 0)), mass((0, 1, 0))
assert m_l > 2 * m_t > 0

# ---- the four side points lie inside the surface zone and are inequivalent
side = [np.array(p) * kappa for p in ((1, 0), (-1, 0), (0, 1), (0, -1))]
for p in side:
    for g in projected:
        if g != (0, 0):
            assert np.linalg.norm(p) < np.linalg.norm(p - np.array(g))
for p, q in itertools.combinations(side + [np.zeros(2)], 2):
    n = surface_cell @ (p - q)
    assert not np.allclose(n, np.round(n), atol=1e-3)

# ---- scan surface zone times one normal period for low pockets
window = 0.05
energy = {}
for m, n, l in itertools.product(range(-10, 11), range(-10, 11), range(-9, 11)):
    if abs(m) + abs(n) <= 10:
        opposite = energy.get((-m, -n, -l))
        energy[m, n, l] = (conduction((m / 10, n / 10, l / 10))
                           if opposite is None else opposite)
pockets = set()
for key, value in energy.items():
    if value < edge + window:
        assert sum(x != 0 for x in key) == 1
        pockets.add(tuple(int(np.sign(x)) for x in key))
at_centre = sum(p[:2] == (0, 0) for p in pockets)
away = len(pockets) - at_centre
assert at_centre == 2 and away == 4
assert min(energy.values()) > edge - 0.01

# ---- folding in cells built from atoms
cell_11 = np.array([[0.5, 0.5, 0], [0.5, -0.5, 0], [0, 0, 1.0]])
cell_aa = np.eye(3)
shift_11 = [(0, 0, 0), (0, 0, 1)]
shift_aa = [(0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)]
fold_error = 0
for cell, shifts, k in (
        (cell_11, shift_11, (0, 0, kappa - 1)),
        (cell_11, shift_11, (kappa, 0, 0)),
        (cell_aa, shift_aa, (0, 0, 0)),
        (cell_aa, shift_aa, (kappa - 1, 0, 0))):
    levels, atoms = cell_levels(cell, np.array(k, float))
    union = np.sort(np.concatenate(
        [bulk_levels(np.array(k) + s) for s in shifts]))
    count = 2 * atoms + 4
    fold_error = max(fold_error, np.max(np.abs(levels[:count] - union[:count])))
    if k != (0, 0, 0):
        assert abs(levels[2 * atoms] - edge) < 1e-6
    else:
        aa_centre = levels[2 * atoms] - edge
assert fold_error < 1e-7


# ---- lowest level folded onto the centre from nonzero in-plane wavevectors
def folded_miss(cell2):
    recip = np.linalg.inv(np.array(cell2, float)).T
    stars = set()
    for n in itertools.product(range(-9, 10), repeat=2):
        p = np.abs(np.array(n) @ recip)
        if 1e-6 < p.sum() < 1 + 1e-6:
            stars.add(tuple(np.round(np.sort(p)[::-1], 9)))
    if not stars:
        return None, None
    best = min((conduction((p[0], p[1], z)), p)
               for p in stars for z in np.linspace(0, 1, 21))
    return best[0] - edge, best[1]


cells = {"1x1": [[.5, .5], [.5, -.5]], "2x1": [[1, 1], [.5, -.5]],
         "a x a": [[1, 0], [0, 1]], "2x2": [[1, 1], [1, -1]],
         "3a x 3a": [[3, 0], [0, 3]], "4a x 4a": [[4, 0], [0, 4]]}
misses = {name: folded_miss(c) for name, c in cells.items()}
assert misses["1x1"][0] is None
assert all(v[0] > 0.01 for n, v in misses.items() if n != "1x1")
assert abs(misses["a x a"][0] - aa_centre) < 1e-6
parabolic = kinetic * (1 - kappa)**2 / m_l
assert abs(parabolic / aa_centre - 1) < 0.3

# ---- compressed film: rough typical elastic constants, potential and barrier
strain, c11, c12, xi_u, barrier = -0.01, 166.0, 64.0, 9.0, 1.5
relaxed = minimize_scalar(lambda z: c11 / 2 * (2 * strain**2 + z**2)
                          + c12 * (strain**2 + 2 * strain * z)).x
normal_strain = -2 * c12 / c11 * strain
assert abs(relaxed - normal_strain) < 1e-6
tensor = np.diag([strain, strain, relaxed])
shifts = {p: xi_u * np.array(p) @ tensor @ np.array(p) for p in pockets}
visible = min(v for p, v in shifts.items() if p[:2] == (0, 0))
offset_error = visible - min(shifts.values())
split = xi_u * (normal_strain - strain)
assert abs(offset_error - split) < 1e-5 and split > 0


def slab_level(m, width, wall=None):
    inner = 400
    if wall is None:
        h, potential = width / (inner + 1), np.zeros(inner)
    else:
        h = width / inner
        pad = int(round(2.0 / h))
        potential = np.r_[np.full(pad, wall), np.zeros(inner), np.full(pad, wall)]
    t = h2m / (m * h * h)
    return eigh_tridiagonal(potential + 2 * t, np.full(len(potential) - 1, -t),
                            eigvals_only=True, select="i", select_range=(0, 0))[0]


L_c = np.pi * np.sqrt(h2m * (1 / m_t - 1 / m_l) / split)
E2, E4 = slab_level(m_l, L_c), slab_level(m_t, L_c)
assert abs((E4 - E2) / split - 1) < 1e-3
L_soft = brentq(lambda L: slab_level(m_t, L, barrier)
                - slab_level(m_l, L, barrier) - split, 1.0, 6.0, xtol=1e-4)
assert L_soft < L_c
kT = sc.k * 300 / sc.e
share = 4 / (4 + 2 * np.exp(-split / kT))

print(f"lattice constant a = {a_nm:.3f} nm; 2 pi/a = {unit:.3f} 1/nm")
print("form factors at G^2 = 3, 8, 11:", *form_ry.values(), "Ry")
print(f"valley position kappa = {kappa:.4f} (2 pi/a) = {kappa*unit:.3f} 1/nm")
print(f"distance from valley to zone corner = {1-kappa:.4f} (2 pi/a)")
print(f"pseudopotential gap = {gap:.3f} eV")
print(f"masses: m_l = {m_l:.3f} m0, m_t = {m_t:.3f} m0")
print(f"zone scan: {len(energy)} mesh points, window {window:.2f} eV")
print(f"valleys projecting to the centre = {at_centre}, elsewhere = {away}")
print(f"largest folding error, cells built from atoms = {fold_error:.1e} eV")
print("lowest level folded to the centre from nonzero k_parallel, above Ec, at this low cutoff:")
for name, (value, point) in misses.items():
    if value is None:
        print(f"  cell {name}: none folded")
    else:
        print(f"  cell {name}: {value:.3f} eV from "
              f"({point[0]:.3f}, {point[1]:.3f}) (2 pi/a)")
print(f"parabolic estimate for a x a cell = {parabolic:.3f} eV")
print(f"in-plane strain = {100*strain:.2f} %, normal = {100*normal_strain:.3f} %")
print(f"rough inputs: C11 = {c11:.0f} GPa, C12 = {c12:.0f} GPa")
print(f"rough inputs: Xi_u = {xi_u:.1f} eV, oxide barrier = {barrier:.1f} eV")
print(f"z valleys above side valleys in bulk silicon = {split:.3f} eV")
print(f"hard-wall crossover thickness L_c = {L_c:.2f} nm")
print(f"confinement at L_c: z valleys {E2:.3f} eV, side valleys {E4:.3f} eV")
print(f"crossover thickness with finite barrier, silicon masses in oxide = {L_soft:.2f} nm")
print(f"thermal energy at 300 K = {kT:.4f} eV")
print(f"bulk side-valley electron share: unstrained {4/6:.3f}, strained {share:.4f}")
print("all good")
```

It prints:

```
lattice constant a = 0.543 nm; 2 pi/a = 11.571 1/nm
form factors at G^2 = 3, 8, 11: -0.2241 0.052 0.0724 Ry
valley position kappa = 0.8494 (2 pi/a) = 9.829 1/nm
distance from valley to zone corner = 0.1506 (2 pi/a)
pseudopotential gap = 1.031 eV
masses: m_l = 0.904 m0, m_t = 0.194 m0
zone scan: 4420 mesh points, window 0.05 eV
valleys projecting to the centre = 2, elsewhere = 4
largest folding error, cells built from atoms = 4.2e-13 eV
lowest level folded to the centre from nonzero k_parallel, above Ec, at this low cutoff:
  cell 1x1: none folded
  cell 2x1: 0.995 eV from (0.500, 0.500) (2 pi/a)
  cell a x a: 0.120 eV from (1.000, 0.000) (2 pi/a)
  cell 2x2: 0.120 eV from (1.000, 0.000) (2 pi/a)
  cell 3a x 3a: 0.120 eV from (1.000, 0.000) (2 pi/a)
  cell 4a x 4a: 0.055 eV from (0.750, 0.000) (2 pi/a)
parabolic estimate for a x a cell = 0.128 eV
in-plane strain = -1.00 %, normal = 0.771 %
rough inputs: C11 = 166 GPa, C12 = 64 GPa
rough inputs: Xi_u = 9.0 eV, oxide barrier = 1.5 eV
z valleys above side valleys in bulk silicon = 0.159 eV
hard-wall crossover thickness L_c = 3.09 nm
confinement at L_c: z valleys 0.044 eV, side valleys 0.203 eV
crossover thickness with finite barrier, silicon masses in oxide = 2.20 nm
thermal energy at 300 K = 0.0259 eV
bulk side-valley electron share: unstrained 0.667, strained 0.9990
all good
```
